## Upper bound on the power-transfer efficiency of an inductive discharge

A radio-frequency coil couples to a plasma ring as the primary of a transformer couples to its secondary. The model rests on these premises.

- Fields and currents vary as $e^{j\omega t}$, and phasors are peak amplitudes, so a current $I$ in a resistance $R$ dissipates $\tfrac12|I|^2R$.
- The plasma current flows in an axisymmetric ring of length $\ell$ and cross-section $A$, with uniform electron density $n$ and uniform current density.
- Ions are at rest. Electrons of mass $m$ and charge $-e$ respond linearly to the electric field and lose momentum at the constant rate $\nu$. Pressure forces and magnetic forces on them are left out.
- Coupling is purely inductive. Power is dissipated in the coil resistance $R_{\rm coil}$ and in the plasma ring, and nowhere else.

The coil has self-inductance $L_{11}$, the ring has magnetic self-inductance $L_{22}$, and their mutual inductance is $L_{12}$. Electron inertia is not included in $L_{22}$; it is calculated separately.

### Problem 1. Impedance of the plasma ring

Find the ratio of the electromotive force around the ring to the ring current.

**Solution.** The electron velocity $u$ along the ring obeys

$$m\frac{du}{dt}=-eE-m\nu u .$$

For phasors, $d/dt$ becomes $j\omega$, so

$$u=-\frac{eE}{m(\nu+j\omega)},\qquad J=-enu=\frac{e^2n}{m(\nu+j\omega)}\,E .$$

The electromotive force is $E\ell$ and the current is $I_2=JA$. Their ratio is

$$Z_p=\frac{E\ell}{JA}=\frac{m(\nu+j\omega)\ell}{e^2nA}=R_p\left(1+\frac{j\omega}{\nu}\right),\qquad R_p=\frac{m\nu\ell}{e^2nA}.$$

The reactive part is that of an inductance $R_p/\nu$, which comes from electron inertia. At fixed $\nu$, $\ell$ and $A$, the resistance $R_p$ is inversely proportional to the electron density.

### Problem 2. Resistance reflected into the coil

Find the resistance $R_s$ that the plasma adds at the coil terminals, and show that it accounts for the whole plasma power.

**Solution.** With the two currents counted positive in the same sense around the axis, the circuit equations are

$$V=(R_{\rm coil}+j\omega L_{11})I_1+j\omega L_{12}I_2,$$

$$0=j\omega L_{12}I_1+\left[R_p+j\omega\left(L_{22}+\frac{R_p}{\nu}\right)\right]I_2 .$$

The second equation gives $I_2$ in terms of $I_1$. Inserting it in the first yields

$$\frac{V}{I_1}=R_{\rm coil}+j\omega L_{11}+\frac{\omega^2L_{12}^2}{R_p+j\omega(L_{22}+R_p/\nu)} .$$

The real part of the last term is the reflected resistance:

$$R_s=\frac{\omega^2L_{12}^2R_p}{R_p^2+\omega^2(L_{22}+R_p/\nu)^2}.$$

The second circuit equation also gives

$$|I_2|^2=\frac{\omega^2L_{12}^2}{R_p^2+\omega^2(L_{22}+R_p/\nu)^2}\,|I_1|^2 .$$

Multiplication by $R_p/2$ shows that $\tfrac12|I_2|^2R_p=\tfrac12|I_1|^2R_s$. The power dissipated in the plasma is therefore the power taken up by $R_s$ at the coil current.

### Problem 3. Efficiency in dimensionless form

Define

$$Q_1=\frac{\omega L_{11}}{R_{\rm coil}},\qquad Q_2=\frac{\omega L_{22}}{R_p},\qquad k^2=\frac{L_{12}^2}{L_{11}L_{22}},\qquad a=\frac{\omega}{\nu}.$$

Express the efficiency $\eta$, the fraction of the power entering the coil terminals that reaches the plasma, in these quantities.

**Solution.** Both resistances carry the current $I_1$, so

$$\eta=\frac{R_s}{R_s+R_{\rm coil}}=\frac{y}{1+y},\qquad y=\frac{R_s}{R_{\rm coil}} .$$

Dividing the numerator and denominator of $R_s$ by $R_p^2$ gives

$$y=\frac{\omega^2L_{12}^2}{R_pR_{\rm coil}}\,\frac{1}{1+(Q_2+a)^2}.$$

Since $\omega^2L_{12}^2=k^2(\omega L_{11})(\omega L_{22})$, the first factor equals $k^2Q_1Q_2$. Hence

$$y=\frac{k^2Q_1Q_2}{1+(Q_2+a)^2}.$$

The derivative $d\eta/dy=1/(1+y)^2$ is positive, so the largest $y$ gives the largest efficiency.

### Problem 4. The upper bound

Hold $\omega$, $\nu$, $k$ and $Q_1$ fixed. Find the largest efficiency that any plasma resistance $R_p>0$ can give.

**Solution.** Let $s=\sqrt{1+a^2}$. Because $s^2=1+a^2$, completing the square in $Q_2$ gives

$$1+(Q_2+a)^2=(Q_2-s)^2+2Q_2(s+a).$$

The squared term is non-negative and vanishes at $Q_2=s$ alone. Therefore

$$y=\frac{k^2Q_1Q_2}{(Q_2-s)^2+2Q_2(s+a)}\le\frac{k^2Q_1}{2(s+a)} ,$$

with equality exactly when $Q_2=s$. In the original variables,

$$\boxed{\;\eta\le\frac{x}{1+x},\qquad x=\frac{k^2Q_1}{2\left[\omega/\nu+\sqrt{1+\omega^2/\nu^2}\right]}\;}$$

and the bound is reached at $Q_2=\sqrt{1+\omega^2/\nu^2}$.

### Problem 5. Inertia and detuning in density

(a) How does the bound depend on $\nu$ at fixed $\omega$, $k$ and $Q_1$? (b) Which electron density reaches the bound, and how does $y$ fall when the density is $g$ times that value, with $\nu$, $k$, $L_{22}$, $\ell$ and $A$ unchanged?

**Solution.** (a) Since $(s+a)(s-a)=1$,

$$x=\frac{k^2Q_1}{2}\left(\sqrt{1+a^2}-a\right).$$

The derivative of the bracket with respect to $a$ is $a/\sqrt{1+a^2}-1$, which is negative. The bound thus rises with $\nu$, and $x$ approaches $k^2Q_1/2$ from below as $\omega/\nu\to0$. Electron inertia lowers the bound although it dissipates nothing: its reactance limits the ring current.

(b) Setting $\omega L_{22}/R_p=s$ and inserting $R_p$ from Problem 1 gives

$$n_{\rm opt}=\frac{m\ell\sqrt{\nu^2+\omega^2}}{e^2A\,\omega L_{22}} .$$

Because $Q_2$ is proportional to $n$, the density $g\,n_{\rm opt}$ corresponds to $Q_2=gs$. The completed square then yields

$$y=\frac{x}{1+\dfrac{(g-1)^2}{g}\,\dfrac{s}{2(s+a)}} .$$

The factor $(g-1)^2/g$ is unchanged when $g$ is replaced by $1/g$. A density too high by some factor therefore costs as much efficiency as a density too low by the same factor.

### Problem 6. An internal coil for ionising copper vapour

A single-turn antenna inside a metal-deposition chamber ionises copper vapour on its way to a wafer. It runs at 13.56 MHz with coupling coefficient $k=0.7$. The following parameters of the model system are assumed:

| Quantity | Assumed value |
|---|---|
| Coil reactance $\omega L_{11}$ | 60 Ω |
| Resistance $R_{\rm coil}$ of coil and leads | 0.5 Ω |
| Ring reactance $\omega L_{22}$ | 21 Ω |
| Collision rate $\nu$ | 3 × 10⁷ s⁻¹ |
| Mean ring radius | 12 cm |
| Ring cross-section $A$ | 30 cm² |

Find (a) the efficiency bound and the density that reaches it, (b) the coil current and terminal power for 1000 W in the plasma at that density, (c) the efficiency at other densities, and (d) the coil resistance that would permit an efficiency of 0.9.

**Solution.** (a) The coil quality factor is $Q_1=120$ and the inertia parameter is $a=\omega/\nu=2.84$, so $s=3.01$. The bound follows from

$$x=\frac{k^2Q_1}{2(a+s)}=5.02,\qquad \eta_{\max}=\frac{x}{1+x}=0.834.$$

With the same $k$ and $Q_1$ but $\omega/\nu\to0$, the bound would approach 0.967. The difference is the effect of electron inertia.

The optimum requires $R_p=\omega L_{22}/s=6.97$ Ω. With $\ell$ equal to $2\pi$ times the mean ring radius, the corresponding electron density is $n_{\rm opt}=3.84 \times 10^{10}$ cm⁻³.

(b) At the optimum the reflected resistance is $R_s=xR_{\rm coil}=2.51$ Ω. The plasma power $P=\tfrac12|I_1|^2R_s$ fixes the peak coil current:

$$|I_1|=\sqrt{\frac{2P}{R_s}}=28.2\ \text{A}.$$

The terminals must receive $P/\eta_{\max}=1200$ W, of which 199 W heats the coil and its leads.

(c) The detuning formula of Problem 5, with the other ring parameters held fixed, gives

| $n/n_{\rm opt}$ | $R_s/R_{\rm coil}$ | $\eta$ |
|---|---|---|
| 1 | 5.02 | 0.834 |
| 3 or 1/3 | 3.74 | 0.789 |
| 10 or 1/10 | 1.63 | 0.620 |

(d) An efficiency $\eta_t$ is attainable if $x\ge\eta_t/(1-\eta_t)$. Solving for the coil quality factor gives

$$Q_1\ge\frac{2(a+s)}{k^2}\,\frac{\eta_t}{1-\eta_t}=215.$$

At the assumed coil reactance this means $R_{\rm coil}\le0.279$ Ω. The assumed coil exceeds this limit, so no choice of electron density brings it to the target at the given $\omega$, $\nu$ and $k$. Lowering the resistance of the coil and leads to the limit makes the target attainable at $n_{\rm opt}$, which does not depend on $R_{\rm coil}$.